# Evanescent electron charge outside a metal with a finite step barrier: test program

```python
# Result under test: free electrons (mass m, T = 0) fill z < 0 up to EF and meet a
# step V0 = EF + phi at z = 0. The number per area found at z > 0 is
#   N = k0^2/(16 pi^2) [ (4 s^2 - 3) th + s c (3 - 2 s^2) ],
# with kF^2 = 2 m EF/hbar^2, k0^2 = 2 m V0/hbar^2, s = kF/k0 = sin(th), c = cos(th),
# and N rises when phi is lowered at fixed EF.
# Lengths are in nm, energies in eV; kappa is the decay constant of a wave function.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

pi = np.pi
e = const.e
A = const.hbar**2 / (2 * const.m_e) / e * 1e18      # hbar^2/2m in eV nm^2
COUL = e / const.epsilon_0 * 1e9                  # e^2/eps0 in eV nm
KB = const.k / e

EF = 8.0
WORK = 4.5
FIELD = 0.5           # V/nm
TEMP = 400.0
THICK = 2.0
oxides = {"SiO2-like": dict(phi=3.6, mass=0.4, eps=2.1),
          "HfO2-like": dict(phi=2.5, mass=0.2, eps=4.0)}
kF = np.sqrt(EF / A)
n_bulk = kF**3 / (3 * pi**2)


def k_step(phi):
    return np.sqrt((EF + phi) / A)


def N_closed(phi):
    k0 = k_step(phi)
    s = kF / k0
    th, c = np.arcsin(s), np.sqrt(1 - s * s)
    return k0**2 / (16 * pi**2) * ((4*s*s - 3) * th + s * c * (3 - 2*s*s))


def slope_closed(phi):
    s = kF / k_step(phi)
    th, c = np.arcsin(s), np.sqrt(1 - s * s)
    return -(3*th - 3*s*c - 2*s**3*c) / (16 * pi**2 * A)


def N_quad(phi):
    k0 = k_step(phi)
    f = lambda k: k*k * (kF**2 - k*k) / np.sqrt(k0**2 - k*k)
    return quad(f, 0, kF, epsabs=1e-11, epsrel=1e-11)[0] / (2 * pi**2 * k0**2)


def first_moment(phi):
    """Integral of z n(z) over z > 0."""
    k0 = k_step(phi)
    f = lambda k: k*k * (kF**2 - k*k) / (k0**2 - k*k)
    return quad(f, 0, kF)[0] / (4 * pi**2 * k0**2)


def box_states(phi, mass=1.0, kpar=0.0, length=20.0, depth=2.0, h=0.005):
    """Finite-volume eigenstates of a long box; energies in units of hbar^2/2m."""
    n_in, n_out = round(length / h), round(depth / h)
    mid = (np.arange(n_in + n_out) + 0.5 - n_in) * h
    outside = (mid > 0).astype(float)
    inv_mass = np.where(mid > 0, 1 / mass, 1.0)
    pot = outside * k_step(phi)**2 + kpar**2 * inv_mass
    diag = (inv_mass[:-1] + inv_mass[1:]) / h**2 + 0.5 * (pot[:-1] + pot[1:])
    vals, vecs = eigh_tridiagonal(diag, -inv_mass[1:-1] / h**2,
                                  select="v", select_range=(0.0, kF**2))
    z = (np.arange(1, n_in + n_out) - n_in) * h
    return vals, vecs, z, 0.5 * (outside[:-1] + outside[1:]), h


def box_charge(phi):
    vals, vecs, z, out, h = box_states(phi)
    prob = vecs**2 @ ((kF**2 - vals) / (2 * pi))
    at_step = prob[np.argmin(abs(z))] / h
    return prob @ out, (prob * z) @ out, at_step


def weight_mass(k, kpar, phi, mass, depth=0.0):
    """Probability beyond depth per unit incident amplitude squared."""
    kap = np.sqrt(mass * (k_step(phi)**2 - k**2 - kpar**2) + kpar**2)
    return 4*k**2 / (k**2 + (kap/mass)**2) / (2*kap) * np.exp(-2*kap*depth)


gx, gw = np.polynomial.legendre.leggauss(60)
kg, wg = kF * (gx + 1) / 2, kF * gw / 2


def N_mass(phi, mass, depth=0.0):
    ang, wa = pi * (gx + 1) / 4, pi * gw / 4
    K, a = np.meshgrid(kg, ang, indexing="ij")
    f = K**2 * np.sin(a) * weight_mass(K*np.cos(a), K*np.sin(a), phi, mass, depth)
    return wg @ f @ wa / (2 * pi**2)


def N_profile(potential, zmax=1.5, steps=3000):
    """Charge for any barrier V(z), from q = -psi'/psi integrated inward.
    T is the integral of psi^2 beyond z divided by psi(z)^2."""
    h = zmax / steps
    decay = lambda z: potential(z) / A - kg**2
    q = np.sqrt(decay(zmax))
    T = 1 / (2 * q)
    for i in range(steps):
        z = zmax - i * h
        D0, D1, D2 = decay(z), decay(z - h/2), decay(max(z - h, 0.0))
        a1, b1 = D0 - q*q, 1 - 2*q*T
        q2, T2 = q + h/2*a1, T + h/2*b1
        a2, b2 = D1 - q2*q2, 1 - 2*q2*T2
        q3, T3 = q + h/2*a2, T + h/2*b2
        a3, b3 = D1 - q3*q3, 1 - 2*q3*T3
        q4, T4 = q + h*a3, T + h*b3
        a4, b4 = D2 - q4*q4, 1 - 2*q4*T4
        q = q + h/6 * (a1 + 2*a2 + 2*a3 + a4)
        T = T + h/6 * (b1 + 2*b2 + 2*b3 + b4)
    assert np.all(q > 0)
    weight = 4 * kg**2 / (kg**2 + q**2) * T
    return wg @ ((kF**2 - kg**2) * weight) / (4 * pi**2)


def N_thermal(phi, temp):
    """Same chemical potential EF, evanescent states only."""
    V0, kT = EF + phi, KB * temp
    thF = np.arcsin(np.sqrt(EF / V0))
    f = lambda t: np.sin(t)**2 * kT/A * np.logaddexp(0, (EF - V0*np.sin(t)**2)/kT)
    edges = [0, thF - 0.1, thF, thF + 0.1, pi/2]
    return sum(quad(f, a, b, epsabs=1e-12, epsrel=1e-11)[0]
               for a, b in zip(edges[:-1], edges[1:])) / (2 * pi**2)


print(f"Fermi energy {EF:.1f} eV; metal work function {WORK:.1f} eV")
print(f"kF {kF:.3f} 1/nm; bulk density {n_bulk:.2f} 1/nm^3")
print(f"oxide field {FIELD*10:.1f} MV/cm; T {TEMP:.0f} K; thickness {THICK:.1f} nm")

# Limits and monotonic behaviour, from the integral over states
assert abs(N_closed(1e-9) / (kF**2 / (32*pi)) - 1) < 1e-6
high = EF * (1/0.05**2 - 1)
assert abs(N_quad(high) / (kF**5 / (15*pi**2*k_step(high)**3)) - 1) < 5e-3
scan = np.array([N_quad(p) for p in np.linspace(0.2, 10, 50)])
assert np.all(np.diff(scan) < 0) and np.all(np.diff(scan, 2) > 0)
print(f"zero-barrier limit of N {kF**2/(32*pi):.4f} 1/nm^2")

# Wave matching with a different barrier mass, checked on box eigenstates
vals, vecs, z, out, h = box_states(2.5, mass=0.2, kpar=6.0)
k_box = np.sqrt(vals - 36.0)
amp2 = np.max(vecs[z < 0]**2, axis=0) / (4 * h)
ratio = (out @ vecs**2) / amp2 / weight_mass(k_box, 6.0, 2.5, 0.2)
assert np.max(abs(ratio[k_box > 3] - 1)) < 0.01     # grid error of second order

N_ref, N_box, N_own = [], [], []
for name, ox in oxides.items():
    phi, mass, eps = ox["phi"], ox["mass"], ox["eps"]
    k0, N, M = k_step(phi), N_closed(phi), first_moment(phi)
    s = kF / k0
    V0 = EF + phi
    nb, mb, n0b = box_charge(phi)
    # box discretization and finite length leave errors of a few parts in 1000
    assert abs(nb / N - 1) < 4e-3
    assert abs(mb / M - 1) < 8e-3
    assert abs(n0b / (n_bulk * 2*s*s/5) - 1) < 8e-3
    assert abs(N_quad(phi) / N - 1) < 1e-8
    fd = (N_quad(phi + 0.01) - N_quad(phi - 0.01)) / 0.02
    assert abs(fd / slope_closed(phi) - 1) < 1e-4
    assert abs(N_mass(phi, 1.0) / N - 1) < 1e-7
    assert abs(N_profile(lambda z: V0) / N - 1) < 1e-6

    N_m = N_mass(phi, mass)
    assert N_mass(phi - 0.1, mass) > N_m > N_mass(phi + 0.1, mass)
    N_f = N_profile(lambda z: V0 - FIELD * z)
    a_im = COUL / (16 * pi * eps)
    N_im = N_profile(lambda z: V0 - a_im / (z + a_im / V0))
    assert N_f > N and N_im > N
    kap = np.sqrt(k0**2 - kg**2)
    coef = wg * kg**2 * (kF**2 - kg**2) / (pi**2 * k0**2) / (4 * kap**2)
    N_self = N_profile(lambda z: V0 + COUL/eps * (coef @ (1 - np.exp(-2*kap*z))))
    rise = COUL * M / eps
    assert N_closed(phi + rise) < N_self < N
    N_T = N_thermal(phi, TEMP)
    assert abs(N_thermal(phi, 20.0) / N - 1) < 1e-5

    print(f"[{name}] barrier {phi:.1f} eV; V0 {V0:.1f} eV; affinity {WORK-phi:.1f} eV")
    print(f"  k0 {k0:.3f} 1/nm; s {s:.4f}; theta {np.arcsin(s):.4f} rad")
    print(f"  kappa at EF {np.sqrt(phi/A):.3f} 1/nm")
    print(f"  N {N:.4f} 1/nm^2; charge size {N*e*1e20:.2f} uC/cm^2")
    print(f"  N from box diagonalization {nb:.4f} 1/nm^2")
    print(f"  n(0)/n_bulk {2*s*s/5:.4f}; mean depth {M/N:.4f} nm")
    print(f"  dN/dphi {slope_closed(phi):.4f} 1/(nm^2 eV)")
    print(f"  mass ratio {mass:.1f}: N {N_m:.4f} 1/nm^2")
    print(f"  optical permittivity {eps:.1f}; with image potential N {N_im:.4f} 1/nm^2")
    print(f"  tail potential rise {rise:.3f} eV; one-pass N {N_self:.4f} 1/nm^2")
    print(f"  lower bound on N with tail potential {N_closed(phi+rise):.4f} 1/nm^2")
    print(f"  relative change by field {N_f/N-1:.2e}; by temperature {N_T/N-1:.2e}")
    print(f"  fraction beyond oxide: m {N_mass(phi,1.0,THICK)/N:.1e}; "
          f"oxide mass {N_mass(phi,mass,THICK)/N_m:.1e}")
    N_ref.append(N)
    N_box.append(nb)
    N_own.append(N_m)

gain = N_ref[1] - N_ref[0]
assert gain > 0 and abs((N_box[1] - N_box[0]) / gain - 1) < 0.03
p_hi, p_lo = [ox["phi"] for ox in oxides.values()]
area = quad(slope_closed, p_hi, p_lo)[0]
assert abs(area / gain - 1) < 1e-8
print(f"barrier {p_hi:.1f} to {p_lo:.1f} eV, same mass m:")
print(f"  gain in N {gain:.4f} 1/nm^2; in charge size {gain*e*1e20:.2f} uC/cm^2")
print(f"  ratio of N, low to high barrier {N_ref[1]/N_ref[0]:.4f}")
for mu in (0.2, 0.4):
    r = N_mass(p_lo, mu) / N_mass(p_hi, mu)
    assert r > 1
    print(f"  same ratio with common oxide mass {mu:.1f} m: {r:.4f}")
print(f"  same ratio with each oxide's own mass: {N_own[1]/N_own[0]:.4f}")
print("all good")
```

It prints:

```
Fermi energy 8.0 eV; metal work function 4.5 eV
kF 14.491 1/nm; bulk density 102.76 1/nm^3
oxide field 5.0 MV/cm; T 400 K; thickness 2.0 nm
zero-barrier limit of N 2.0887 1/nm^2
[SiO2-like] barrier 3.6 eV; V0 11.6 eV; affinity 0.9 eV
  k0 17.449 1/nm; s 0.8305; theta 0.9799 rad
  kappa at EF 9.721 1/nm
  N 0.9896 1/nm^2; charge size 15.85 uC/cm^2
  N from box diagonalization 0.9906 1/nm^2
  n(0)/n_bulk 0.2759; mean depth 0.0355 nm
  dN/dphi -0.1519 1/(nm^2 eV)
  mass ratio 0.4: N 0.5362 1/nm^2
  optical permittivity 2.1; with image potential N 1.9487 1/nm^2
  tail potential rise 0.303 eV; one-pass N 0.9625 1/nm^2
  lower bound on N with tail potential 0.9454 1/nm^2
  relative change by field 4.04e-03; by temperature 1.69e-04
  fraction beyond oxide: m 3.8e-20; oxide mass 1.2e-13
[HfO2-like] barrier 2.5 eV; V0 10.5 eV; affinity 2.0 eV
  k0 16.601 1/nm; s 0.8729; theta 1.0611 rad
  kappa at EF 8.100 1/nm
  N 1.1855 1/nm^2; charge size 18.99 uC/cm^2
  N from box diagonalization 1.1866 1/nm^2
  n(0)/n_bulk 0.3048; mean depth 0.0388 nm
  dN/dphi -0.2088 1/(nm^2 eV)
  mass ratio 0.2: N 0.3319 1/nm^2
  optical permittivity 4.0; with image potential N 1.8981 1/nm^2
  tail potential rise 0.208 eV; one-pass N 1.1596 1/nm^2
  lower bound on N with tail potential 1.1434 1/nm^2
  relative change by field 5.22e-03; by temperature 1.87e-04
  fraction beyond oxide: m 1.9e-17; oxide mass 4.3e-09
barrier 3.6 to 2.5 eV, same mass m:
  gain in N 0.1959 1/nm^2; in charge size 3.14 uC/cm^2
  ratio of N, low to high barrier 1.1979
  same ratio with common oxide mass 0.2 m: 1.1814
  same ratio with common oxide mass 0.4 m: 1.1921
  same ratio with each oxide's own mass: 0.6191
all good
```
